**Width minimum in Edwards-Wilkinson growth on a white-rough substrate**

For a line with tension \(\nu\), noise strength \(2D\) and white initial spectrum \(A\), the squared width is \(W^2=(A/\sqrt t+4D\sqrt t)/\sqrt{8\pi\nu}\), with its minimum at \(t^*=A/(4D)\). The program asserts this formula against quadrature of the mode spectrum, against the covariance matrix of a lattice ring evolved in real space, and against a direct stochastic simulation. The ring gives minima at 1.0040 and 1.0010 for two tensions, where 1 is expected. Further assertions cover the conditions for a minimum with a finite set of modes, the general time \(Ad/(2zD)\) for three pairs of dimension \(d\) and relaxation exponent \(z\), and the shot noise of randomly dropped atoms. For a model Mo strip 20 nm wide, the output puts the minimum at 959.8 s for all three tensions, while the width there falls from 0.2471 to 0.1390 nm as the tension rises. The program also sizes several neglected effects; the largest printed shift of the minimum, \(-6.76\) %, comes from surface diffusion with a chosen coefficient. The local width is close to one atomic layer spacing, so the continuum model is at its limit in this example.

## Program and output

```python
"""Edwards-Wilkinson growth on a substrate with a white roughness spectrum.

Equation: dh/dt = nu h_xx + noise, noise covariance 2 D delta(x) delta(t).
Initial spectrum: S(k,0) = A, with W^2 = integral dk/(2 pi) S(k,t).
Result under test: W^2 = (A/sqrt(t) + 4 D sqrt(t)) / sqrt(8 pi nu),
which is minimal at t = A/(4 D) for every tension nu.
Example units: nm and s; D in nm^3/s, A in nm^3, nu in nm^2/s.
"""
import numpy as np
from scipy.constants import k as boltzmann
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.stats import norm

rng = np.random.default_rng(12345)


def width2(t, A, D, nu):
    """Derived closed form of the squared width."""
    return (A / np.sqrt(t) + 4 * D * np.sqrt(t)) / np.sqrt(8 * np.pi * nu)


def spectrum(rate, t, A, D):
    """Mode variance for relaxation rate, initial value A and noise 2D."""
    return A * np.exp(-2 * rate * t) - D / rate * np.expm1(-2 * rate * t)


def time_of_minimum(function, guess):
    """Direct numerical minimization over a factor 8 on either side."""
    result = minimize_scalar(lambda u: function(np.exp(u)),
                             bounds=(np.log(guess / 8), np.log(guess * 8)),
                             method="bounded", options={"xatol": 1e-9})
    return np.exp(result.x)


# Closed form against quadrature over all wavenumbers.
for A, D, nu, t in [(4, 1, 1, 0.3), (2, 0.7, 3, 1.0), (1, 2, 0.4, 5.0)]:
    def integrand(k):
        return spectrum(nu * k * k, t, A, D) / np.pi
    numeric = quad(integrand, 1e-7, 2)[0] + quad(integrand, 2, np.inf)[0]
    assert abs(numeric / width2(t, A, D, nu) - 1) < 1e-5

# Covariance matrix of a lattice ring, evolved in real space.
sites, A, D, dt = 128, 4.0, 1.0, 0.01
identity = np.eye(sites)
laplacian = (np.roll(identity, 1, 0) + np.roll(identity, -1, 0)
             - 2 * identity)
nodes, weights = np.polynomial.legendre.leggauss(8)
ring_times = []
for nu in (16.0, 64.0):
    step = expm(nu * laplacian * dt)
    added = sum(w * dt / 2 * 2 * D * expm(nu * laplacian * dt * (x + 1))
                for x, w in zip(nodes, weights))
    covariance, history = A * identity, [A]
    for _ in range(200):
        covariance = step @ covariance @ step + added
        history.append(covariance[0, 0])
    i = int(np.argmin(history))
    left, mid, right = history[i - 1:i + 2]
    t_ring = dt * (i + 0.5 * (left - right) / (left - 2 * mid + right))
    ring_times.append(t_ring)
    assert abs(t_ring / (A / (4 * D)) - 1) < 0.01
    assert abs(history[100] / width2(1.0, A, D, nu) - 1) < 0.01
    # Long waves gain variance, short waves lose it.
    for m in range(1, 21):
        q = 2 * np.pi * m / sites
        wave = np.cos(q * np.arange(sites))
        power = wave @ covariance @ wave / (wave @ wave)
        assert (power > A) == (q < np.sqrt(D / (nu * A)))
        if nu == 16.0 and m <= 4:
            assert abs(power / spectrum(nu * q * q, 2.0, A, D) - 1) < 0.02

# Direct stochastic simulation, expected minimum at t = 25.
A, D, nu, dt = 1.0, 0.01, 1.0, 0.1
height = np.sqrt(A) * rng.standard_normal(200000)
simulated = {}
for n in range(1, 1001):
    curvature = np.roll(height, 1) + np.roll(height, -1) - 2 * height
    height = (height + nu * dt * curvature
              + np.sqrt(2 * D * dt) * rng.standard_normal(height.size))
    if n in (62, 250, 1000):
        simulated[n] = height.var()
        # Tolerance covers sampling noise and the finite time step.
        assert abs(simulated[n] / width2(n * dt, A, D, nu) - 1) < 0.08
assert simulated[250] < min(simulated[62], simulated[1000])

# Existence of a minimum for a finite set of modes (A = nu = 1).
modes = np.arange(1.0, 51.0)
times = np.geomspace(1e-7, 8, 600)
mean_k2 = np.mean(modes**2)
for D, place in [(0.8, "end"), (1.2, "inside"),
                 (0.8 * mean_k2, "inside"), (1.2 * mean_k2, "start")]:
    curve = [spectrum(modes**2, t, 1.0, D).sum() for t in times]
    i = int(np.argmin(curve))
    found = "start" if i == 0 else "end" if i == 599 else "inside"
    assert found == place

# Other dimensions d and relaxation exponents z: t = A d / (2 z D).
k_test = (np.arange(24000) + 0.5) * 12 / 24000
general_times = {}
for d, z in [(1, 2), (2, 2), (1, 4)]:
    for coefficient in (1.0, 3.0):
        t_min = time_of_minimum(lambda t: np.sum(
            k_test**(d - 1) * spectrum(coefficient * k_test**z, t, 4.0, 1.0)),
            1.0)
        assert abs(t_min / (4.0 * d / (2 * z)) - 1) < 1e-3
    general_times[d, z] = t_min / 4.0

# Worked example: Mo strip, rough chosen parameters.
lattice, rate, strip, length = 0.315, 1.0, 20.0, 1.0e4
A, nu, xi = 1.5, 0.3, 4.0
atom_volume = lattice**3 / 2
D = atom_volume * rate / (2 * strip)
t_star = A / (4 * D)
w2_star = width2(t_star, A, D, nu)
assert abs(w2_star / np.sqrt(2 * A * D / (np.pi * nu)) - 1) < 1e-12
k_c = np.sqrt(D / (nu * A))

# Shot noise from atoms dropped at random positions.
cells, atoms = 20000, 1000000
counts = np.bincount(rng.integers(0, cells, atoms), minlength=cells)
heights = counts * atom_volume / strip        # cell length is 1 nm
duration = heights.mean() / rate
shot_ratio = heights.var() / (2 * D * duration)
assert abs(shot_ratio - 1) < 0.05

# Direct minimization for three tensions.
k_max = np.pi / lattice
count = 10000
k = (np.arange(count) + 0.5) * k_max / count
dk = k_max / count
tension_rows = []
for tension in (0.1, 0.3, 1.0):
    t_min = time_of_minimum(lambda t: np.sum(
        spectrum(tension * k**2, t, A, D)) * dk / np.pi, t_star)
    assert abs(t_min / t_star - 1) < 1e-4
    tension_rows.append((tension, t_min,
                         np.sqrt(width2(t_min, A, D, tension))))

# Substrate correlation length: Gaussian cutoff of the white spectrum.
A_cut = A * np.exp(-(k * xi)**2 / 4)
t_xi = time_of_minimum(lambda t: np.sum(
    spectrum(nu * k**2, t, A_cut, D)), t_star)
shift_xi = t_xi / t_star - 1
assert abs(shift_xi / (-1.5 * xi**2 / (8 * nu * t_star)) - 1) < 0.05
sigma = np.sqrt(np.sum(A_cut) * dk / np.pi)
slope = np.sqrt(np.sum(k**2 * A_cut) * dk / np.pi)

# Finite strip length: width about the sample mean, discrete modes.
k_strip = 2 * np.pi * np.arange(1, int(k_max * length / 2 / np.pi)) / length
t_length = time_of_minimum(lambda t: np.sum(
    spectrum(nu * k_strip**2, t, A, D)), t_star)
shift_length = t_length / t_star - 1
assert abs(shift_length / (np.sqrt(8 * np.pi * nu * t_star) / length)
           - 1) < 0.05

# Surface diffusion kappa k^4 with its conserved thermal noise.
kappa, temperature, surface_energy = 10.0, 400.0, 2.5
theta = boltzmann * temperature / surface_energy * 1e18
noise = D + kappa * theta * k**2 / strip
t_kappa = time_of_minimum(lambda t: np.sum(
    spectrum(nu * k**2 + kappa * k**4, t, A, noise)), t_star)
shift_kappa = t_kappa / t_star - 1
assert A / (8 * D) < t_kappa < t_star

# Local height: include the modes across the strip.
# A separate midpoint grid keeps the long waves correctly weighted.
dk_local = k_max / 2500
k_along = (np.arange(2500) + 0.5) * dk_local
across = np.pi * np.arange(int(strip / lattice))[:, None] / strip
rate_local = nu * (k_along[None, :]**2 + across**2)


def local_width2(t):
    return np.sum(spectrum(rate_local, t, A, D)) * dk_local / np.pi


t_local = time_of_minimum(local_width2, t_star)
w_local = np.sqrt(local_width2(t_star))
assert abs(t_local / t_star - 1) < 1e-4
damping = 2 * nu * (np.pi / strip)**2 * t_star

# Rounding of a Gaussian height to whole atomic layers.
layer = lattice / np.sqrt(2)
n = np.arange(-40, 41)
offset = 0.3 * layer
share = (norm.cdf((n + 0.5) * layer, offset, w_local)
         - norm.cdf((n - 0.5) * layer, offset, w_local))
mean_layer = np.sum(share * n * layer)
rounded = np.sum(share * (n * layer - mean_layer)**2)
assert abs(rounded / (w_local**2 + layer**2 / 12) - 1) < 1e-3

print("TESTS")
print(f"ring minimum, nu=16 and 64 (expected 1): "
      f"{ring_times[0]:.4f}, {ring_times[1]:.4f}")
print(f"simulated W^2 at t=6.2, 25, 100 (model units): "
      f"{simulated[62]:.4f}, {simulated[250]:.4f}, {simulated[1000]:.4f}")
print(f"formula W^2 at the same times: {width2(6.2, 1, .01, 1):.4f}, "
      f"{width2(25, 1, .01, 1):.4f}, {width2(100, 1, .01, 1):.4f}")
for (d, z), value in general_times.items():
    print(f"t_min D/A for d={d}, z={z}: {value:.4f}")
print(f"random-drop variance / shot-noise formula: {shot_ratio:.3f}")
print("EXAMPLE: INPUTS")
print(f"Mo lattice parameter (rough): {lattice:.3f} nm")
print(f"growth rate v: {rate:.1f} nm/s")
print(f"strip width b: {strip:.0f} nm")
print(f"strip length L: {length:.0f} nm")
print(f"substrate spectrum A: {A:.2f} nm^3")
print(f"tension nu: {nu:.2f} nm^2/s")
print(f"substrate correlation length xi: {xi:.1f} nm")
print("EXAMPLE: RESULTS")
print(f"atomic volume: {atom_volume:.5f} nm^3")
print(f"D: {D:.4e} nm^3/s")
print(f"time of minimum A/(4D): {t_star:.1f} s")
print(f"film thickness at minimum: {rate * t_star:.1f} nm")
print(f"minimum W^2: {w2_star:.5f} nm^2")
print(f"minimum W: {np.sqrt(w2_star):.4f} nm")
print(f"W at t*/4: {np.sqrt(width2(t_star / 4, A, D, nu)):.4f} nm")
print(f"W at 4t*: {np.sqrt(width2(4 * t_star, A, D, nu)):.4f} nm")
print(f"unchanging wavenumber k_c: {k_c:.5f} 1/nm")
print(f"its wavelength: {2 * np.pi / k_c:.1f} nm")
print(f"smoothing length sqrt(nu t*): {np.sqrt(nu * t_star):.2f} nm")
for tension, t_min, width in tension_rows:
    print(f"nu={tension:.1f} nm^2/s: minimized t={t_min:.1f} s, "
          f"W={width:.4f} nm")
print("EXAMPLE: NEGLECTED EFFECTS")
print(f"initial rms height, strip average: {sigma:.3f} nm")
print(f"initial rms slope, strip average: {slope:.3f}")
print(f"shift of t* from xi: {100 * shift_xi:.2f} %")
print(f"shift of t* from strip length: {100 * shift_length:.2f} %")
print(f"surface diffusion kappa (chosen): {kappa:.0f} nm^4/s")
print(f"temperature: {temperature:.0f} K; "
      f"surface energy (rough): {surface_energy:.1f} J/m^2")
print(f"shift of t* from kappa and its noise: {100 * shift_kappa:.2f} %")
print(f"damping exponent of first mode across strip: {damping:.1f}")
print(f"local W at t*, rms over strip width: {w_local:.4f} nm")
print(f"shift of t* for local W: {100 * (t_local / t_star - 1):.4f} %")
print(f"atomic layer spacing (110): {layer:.4f} nm")
print(f"W^2 added by rounding to layers: "
      f"{rounded - w_local**2:.5f} nm^2")
print(f"v sigma/(2 nu) for initial strip-average height, if voids form: "
      f"{rate * sigma / (2 * nu):.2f}")
print("all assertions hold")
```

It prints:

```
TESTS
ring minimum, nu=16 and 64 (expected 1): 1.0040, 1.0010
simulated W^2 at t=6.2, 25, 100 (model units): 0.1004, 0.0802, 0.0987
formula W^2 at the same times: 0.1000, 0.0798, 0.0997
t_min D/A for d=1, z=2: 0.2500
t_min D/A for d=2, z=2: 0.5000
t_min D/A for d=1, z=4: 0.1250
random-drop variance / shot-noise formula: 0.988
EXAMPLE: INPUTS
Mo lattice parameter (rough): 0.315 nm
growth rate v: 1.0 nm/s
strip width b: 20 nm
strip length L: 10000 nm
substrate spectrum A: 1.50 nm^3
tension nu: 0.30 nm^2/s
substrate correlation length xi: 4.0 nm
EXAMPLE: RESULTS
atomic volume: 0.01563 nm^3
D: 3.9070e-04 nm^3/s
time of minimum A/(4D): 959.8 s
film thickness at minimum: 959.8 nm
minimum W^2: 0.03527 nm^2
minimum W: 0.1878 nm
W at t*/4: 0.2100 nm
W at 4t*: 0.2100 nm
unchanging wavenumber k_c: 0.02947 1/nm
its wavelength: 213.2 nm
smoothing length sqrt(nu t*): 16.97 nm
nu=0.1 nm^2/s: minimized t=959.8 s, W=0.2471 nm
nu=0.3 nm^2/s: minimized t=959.8 s, W=0.1878 nm
nu=1.0 nm^2/s: minimized t=959.8 s, W=0.1390 nm
EXAMPLE: NEGLECTED EFFECTS
initial rms height, strip average: 0.460 nm
initial rms slope, strip average: 0.163
shift of t* from xi: -1.04 %
shift of t* from strip length: 0.86 %
surface diffusion kappa (chosen): 10 nm^4/s
temperature: 400 K; surface energy (rough): 2.5 J/m^2
shift of t* from kappa and its noise: -6.76 %
damping exponent of first mode across strip: 14.2
local W at t*, rms over strip width: 0.2289 nm
shift of t* for local W: 0.0019 %
atomic layer spacing (110): 0.2227 nm
W^2 added by rounding to layers: 0.00413 nm^2
v sigma/(2 nu) for initial strip-average height, if voids form: 0.77
all assertions hold
```
